# Two-current conduction and deviations from Matthiessen's rule in a model ferromagnet: a numerical check

```python
# Two-current (Fert-Campbell) resistivity of a ferromagnet:
#   rho = [ru rd + x (ru+rd)] / [ru + rd + 4x],  ru, rd channel resistivities, x spin mixing.
# Microscopics: E_s = sum R_ss' j_s', x = -R_ud = 3 w1_ud/(e^2 vu vd), r_s = R_ss - x,
#   R_ss = 3 (N_s wtr_ss + N_sbar w0_ud)/(e^2 N_s v_s^2); w0=<w>, w1=<w cos>, wtr=w0-w1.
# Impurities A, B with alpha = rd/ru, S = ru+rd, D = rd-ru; Delta = rho_AB - rho_A - rho_B (+ rho_host).
# Independent roads: Boltzmann equation on an angular grid and on an energy grid, sympy, scans.
import numpy as np, sympy as sp
from scipy import constants as C
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import expit

e, hbar, me = C.e, C.hbar, C.m_e
U = 1e-8  # one micro-ohm cm in ohm m
close = lambda a, b, tol: abs(a - b) <= tol * abs(b)
def fert_campbell(ru, rd, x): return (ru*rd + x*(ru + rd))/(ru + rd + 4*x)
def delta0(rA, aA, rB, aB): return (aA-aB)**2*rA*rB/((1+aA)**2*aB*rA + (1+aB)**2*aA*rB)
def channels(r, a): return r*(1 + a)/a, r*(1 + a)
def deltaX(rA, aA, rB, aB, X):
    (au, ad), (bu, bd) = channels(rA, aA), channels(rB, aB)
    SA, DA, SB, DB = au+ad, ad-au, bu+bd, bd-bu
    return (DA**2/(SA+X) + DB**2/(SB+X) - (DA+DB)**2/(SA+SB+X))/4

# ---- symbolic algebra from the coupled channel equations
ru, rd, x, rA, rB, u, v, t = sp.symbols('ru rd x rA rB u v t', positive=True)
def circuit_sym(a, b, c): return 1/sum(sp.Matrix([[a+c, -c], [-c, b+c]]).LUsolve(sp.Matrix([1, 1])))
rho_s = sp.simplify(circuit_sym(ru, rd, x))
assert sp.simplify(rho_s - fert_campbell(ru, rd, x)) == 0
assert sp.simplify(rho_s - ((ru+rd)/4 - (rd-ru)**2/(4*(ru+rd+4*x)))) == 0
assert sp.simplify(sp.limit(rho_s, x, sp.oo) - (ru+rd)/4) == 0
(au, ad), (bu, bd) = channels(rA, u**2), channels(rB, v**2)
dev = 1/(1/(au+bu) + 1/(ad+bd)) - rA - rB
assert sp.simplify(dev - delta0(rA, u**2, rB, v**2)) == 0
rel = sp.factor(sp.together((dev/(rA+rB)).subs({rA: t, rB: 1})))
ts = (1+v**2)*u/((1+u**2)*v)
assert sp.simplify(sp.diff(rel, t).subs(t, ts)) == 0
assert sp.simplify(rel.subs(t, ts) - ((u-v)/(1+u*v))**2) == 0

# ---- elastic Boltzmann equation on the sphere; kernels w = amp*exp(kappa*cos)
mu, wm = np.polynomial.legendre.leggauss(12)
ph = 2*np.pi*np.arange(24)/24
st = np.sqrt(1 - mu**2)
kh = np.stack([np.outer(st, np.cos(ph)).ravel(), np.outer(st, np.sin(ph)).ravel(), np.repeat(mu, 24)], 1)
wt = np.repeat(wm, 24)/48
cosm, npt = kh @ kh.T, len(wt)
proj = kh @ (np.array([1., 2., 2.])/3)  # oblique field direction
def band(k, m): return m*k/(2*np.pi**2*hbar**2), hbar*k/m
def mom(kap, l): return quad(lambda c: 0.5*c**l*np.exp(kap*c), -1, 1, epsabs=1e-13)[0]
def conductance(bands, kern, wfwd=0.0):
    """kern: list of (pair, amp, kappa); wfwd: spin flip without change of direction."""
    M = np.zeros((2*npt, 2*npt)); sl = [slice(0, npt), slice(npt, 2*npt)]
    for pair, amp, kap in kern:
        W = amp*np.exp(kap*cosm)*wt
        for s, q in {'uu': [(0, 0)], 'dd': [(1, 1)], 'ud': [(0, 1), (1, 0)]}[pair]:
            M[sl[s], sl[s]] += np.diag(bands[q][0]*W.sum(1)); M[sl[s], sl[q]] -= bands[q][0]*W
    rhs = np.zeros((2*npt, 2)); lam = np.mean(np.diag(M))
    for s in (0, 1):
        M[sl[s], sl[s]] += bands[1-s][0]*wfwd*np.eye(npt)
        M[sl[s], sl[1-s]] -= bands[1-s][0]*wfwd*np.eye(npt)
        M[sl[s], sl[s]] += lam*wt[None, :]  # lifts the constant null modes; the odd solution is untouched
        rhs[sl[s], s] = -e*bands[s][1]*proj
    phi = np.linalg.solve(M, rhs)
    return np.array([-e*bands[s][0]*bands[s][1]*(wt*proj) @ phi[sl[s]] for s in (0, 1)])

# unequal bands: full resistivity matrix
bu_ = [band(1.2e10, me), band(0.8e10, 2*me)]
w = 1e-33
kern = [('uu', 0.3*w, 2.0), ('dd', 1.5*w, -1.0), ('ud', 0.05*w, 4.0)]
G = conductance(bu_, kern); R = np.linalg.inv(G)
xm = 3*0.05*w*mom(4, 1)/(e**2*bu_[0][1]*bu_[1][1])
Rss = [3*(bu_[s][0]*kern[s][1]*(mom(kern[s][2], 0) - mom(kern[s][2], 1)) + bu_[1-s][0]*0.05*w*mom(4, 0))
       / (e**2*bu_[s][0]*bu_[s][1]**2) for s in (0, 1)]
assert close(-R[0, 1], xm, 1e-8) and close(-R[1, 0], xm, 1e-8)
assert close(R[0, 0], Rss[0], 1e-8) and close(R[1, 1], Rss[1], 1e-8)
assert close(1/G.sum(), fert_campbell(Rss[0]-xm, Rss[1]-xm, xm), 1e-8)
Riso = np.linalg.inv(conductance(bu_, kern[:2] + [('ud', w, 0.0)]))
assert abs(Riso[0, 1]) < 1e-10*Riso[0, 0]                 # isotropic flips do not mix currents
Rf = np.linalg.inv(conductance(bu_, kern[2:]))
assert Rf[0, 0] + Rf[0, 1] < 0 < Rf[1, 1] + Rf[0, 1]      # flip part of r_up negative
print("unequal bands: k = 12, 8 1/nm; m = 1, 2 m_e; w = amp*exp(kappa cos)")
print("amp uu,dd,ud = 0.3,1.5,0.05 e-33 J m^3/s; kappa = 2,-1,4")
print(f"unequal: r_up={(Rss[0]-xm)/U:.4f} r_dn={(Rss[1]-xm)/U:.4f} x={xm/U:.4f} uOhm cm")
print(f"unequal: rho grid={1/G.sum()/U:.6f} formula={fert_campbell(Rss[0]-xm,Rss[1]-xm,xm)/U:.6f} uOhm cm")
print(f"unequal, flips only: r_up={(Rf[0,0]+Rf[0,1])/U:.4f} r_dn={(Rf[1,1]+Rf[0,1])/U:.4f} uOhm cm")

# ---- worked example, equal bands
kF = 1e10; N, vF = band(kF, me); eq = [(N, vF)]*2; n = kF**3/(6*np.pi**2)
def impurity(r, a, kaps):
    return [(p, rs*U*e**2*vF**2/(3*(mom(k, 0) - mom(k, 1))), k)
            for p, rs, k in zip(('uu', 'dd'), channels(r, a), kaps)]
def rho(kern, xx=0.0): return 1/conductance(eq, kern, xx*U*e**2*vF**2/3).sum()/U
aA, aB = 10.0, 0.2
kA, kB = (3.0, 0.5), (-1.0, 2.0)
A, B = impurity(1, aA, kA), impurity(1, aB, kB)
GA, GB = conductance(eq, A), conductance(eq, B)
mA, mB = (1/GA.sum()/U, GA[0, 0]/GA[1, 1]), (1/GB.sum()/U, GB[0, 0]/GB[1, 1])
assert close(mA[0], 1, 1e-8) and close(mA[1], aA, 1e-8) and close(mB[0], 1, 1e-8) and close(mB[1], aB, 1e-8)
rAB = rho(A + B); d0 = rAB - mA[0] - mB[0]
assert close(d0, delta0(*mA, *mB), 1e-8)
cA, cB = channels(1, aA), channels(1, aB); tu, td = cA[0]+cB[0], cA[1]+cB[1]
print(f"example: kF={kF*1e-9:.0f} 1/nm, m=m_e, n/spin={n:.4e} 1/m^3, vF={vF:.4e} m/s")
print(f"N/spin={N:.4e} 1/(J m^3); kappa A up,dn={kA}, B up,dn={kB}")
print(f"rho_A={mA[0]:.4f} rho_B={mB[0]:.4f} uOhm cm; alpha_A={mA[1]:.4f} alpha_B={mB[1]:.4f}")
print(f"A: r_up={cA[0]:.3f} r_dn={cA[1]:.3f} S={sum(cA):.3f} D={cA[1]-cA[0]:.3f} uOhm cm")
print(f"B: r_up={cB[0]:.3f} r_dn={cB[1]:.3f} S={sum(cB):.3f} D={cB[1]-cB[0]:.3f} uOhm cm")
print(f"AB: r_up={tu:.3f} r_dn={td:.3f} S={tu+td:.3f} D={td-tu:.3f} S/4={(tu+td)/4:.4f} uOhm cm")
for lab, r in (('up', tu), ('dn', td)):
    tau = me/(n*e**2*r*U)
    print(f"AB {lab}: tau={tau*1e15:.2f} fs, l={vF*tau*1e9:.2f} nm, kF*l={kF*vF*tau:.0f}")
for lab, K in (('A', A), ('B', B), ('AB', A+B)):
    g = conductance(eq, K); print(f"up-spin current fraction, {lab}: {g[0].sum()/g.sum():.4f}")
print(f"x=0: rho_AB={rAB:.4f} uOhm cm = {rAB*U:.4e} Ohm m")
print(f"x=0: Delta grid={d0:.4f} formula={delta0(1,aA,1,aB):.4f} uOhm cm = {d0*U:.4e} Ohm m")
print(f"x=0: Delta/(rho_A+rho_B)={d0/2:.4f}")
opt = minimize_scalar(lambda s: -(rho(impurity(np.exp(s), aA, kA) + B)/(1+np.exp(s)) - 1),
                      bounds=(-3, 3), method='bounded', options={'xatol': 1e-6})
tstar = (1+aB)*np.sqrt(aA)/((1+aA)*np.sqrt(aB)); thA, thB = np.arctan(np.sqrt([aA, aB]))
assert close(np.exp(opt.x), tstar, 1e-3) and close(-opt.fun, np.tan(thA-thB)**2, 1e-7)
print(f"t* grid={np.exp(opt.x):.4f} formula={tstar:.4f}; max Delta/(rho_A+rho_B)={-opt.fun:.4f}")
print(f"theta_A={np.degrees(thA):.2f} deg, theta_B={np.degrees(thB):.2f} deg")
h = 1e-5  # one-sided differences, error of order h
sB = (rho(A + impurity(h, aB, kB)) - mA[0])/h; sx = (rho(A, h) - mA[0])/h
assert close(sB, 1 + (aA-aB)**2/((1+aA)**2*aB), 1e-4) and close(sx, ((aA-1)/(aA+1))**2, 1e-4)
print(f"dilute B: d rho/d rho_B={sB:.4f}; A alone: d rho/dx at 0={sx:.4f}")
d5 = rho(A + impurity(1, 5.0, kB)) - 2
assert close(d5, delta0(1, aA, 1, 5.0), 1e-6) and abs(rho(A + impurity(1, aA, kB)) - 2) < 1e-8
print(f"alpha_B=5: Delta={d5:.4f} uOhm cm, max relative={np.tan(thA-np.arctan(np.sqrt(5)))**2:.4f}")
for xx in (1, 5, 25, 100):
    a, b, c = rho(A, xx), rho(B, xx), rho(A+B, xx)
    assert close(c, fert_campbell(tu, td, xx), 1e-8) and close(c-a-b, deltaX(1, aA, 1, aB, 4*xx), 1e-6)
    print(f"x={xx}: rho_A={a:.4f} rho_B={b:.4f} rho_AB={c:.4f} Delta={c-a-b:.4f} uOhm cm, rel={(c-a-b)/(a+b):.4f}")
asym = -(cA[1]-cA[0])*(cB[1]-cB[0])/8
assert close(1e4*(rho(A+B, 1e4) - rho(A, 1e4) - rho(B, 1e4)), asym, 1e-3)  # next order ~2e-4
print(f"large x: x*Delta -> -D_A D_B/8 = {asym:.4f} (uOhm cm)^2")
B2 = impurity(1, aA, kB); dn = rho(A+B2, 5) - rho(A, 5) - rho(B2, 5)
assert dn < 0 and close(dn, deltaX(1, aA, 1, aA, 20), 1e-7)
print(f"alpha_A=alpha_B=10, x=5: Delta={dn:.4f} uOhm cm")
H = [('ud', 5*U*e**2*vF**2/(3*mom(4, 1)), 4.0)]; Sh = 2*5*(mom(4, 0)/mom(4, 1) - 1)
dh = rho(A+B+H) - rho(A+H) - rho(B+H) + rho(H)
assert close(rho(H), Sh/4, 1e-8) and close(dh, deltaX(1, aA, 1, aB, 20 + Sh), 1e-7)
print(f"host flips kappa=4, x=5: w1/w0={mom(4,1)/mom(4,0):.4f}, S_h={Sh:.4f}, X={20+Sh:.4f} uOhm cm")
print(f"host flips: rho_host={rho(H):.4f} Delta={dh:.4f} uOhm cm")

# ---- random scans from the channel equations
def circuit(a, b, c): return 1/np.linalg.solve([[a+c, -c], [-c, b+c]], [1., 1.]).sum()
rng = np.random.default_rng(1); tg = np.exp(np.linspace(-8, 8, 4001))
for _ in range(200):
    a1, a2 = np.exp(rng.uniform(-3.4, 3.4, 2))
    p, q = tg*(1+a1)/a1 + (1+a2)/a2, tg*(1+a1) + (1+a2)
    mx = np.max(1/(1/p + 1/q)/(1+tg) - 1)
    ex = np.tan(np.arctan(np.sqrt(a1)) - np.arctan(np.sqrt(a2)))**2
    assert abs(mx - ex) <= 1e-4*ex + 1e-12
    if (a1-1)*(a2-1) > 0: assert mx < 1
for _ in range(100):
    c1 = channels(rng.uniform(.2, 5), rng.uniform(1.5, 30)); c2 = channels(rng.uniform(.2, 5), 1/rng.uniform(1.5, 30))
    ds = np.array([circuit(c1[0]+c2[0], c1[1]+c2[1], z) - circuit(*c1, z) - circuit(*c2, z)
                   for z in np.logspace(-2, 3, 20)])
    assert ds.min() > 0 and np.diff(ds).max() < 0

# ---- inelastic magnon flips, units kT = e = v = N = 1; omega in [0.5, 4.5], cos = 1 - 2(omega-0.5)/4
h = 0.05; eps = h*np.arange(-320, 321); ne = len(eps); f, fb = expit(-eps), expit(eps)
m0, mw = 10, 80; K = np.zeros((ne, ne)); KX = np.zeros((ne, ne))
for m in range(mw + 1):
    sw = h/3*(1 if m in (0, mw) else 4 if m % 2 else 2); i = np.arange(ne - m0 - m)
    val = h*sw*f[i]*fb[i+m0+m]/np.expm1((m0+m)*h)/(mw*h)
    K[i, i+m0+m] = val; KX[i, i+m0+m] = val*(1 - 2*m/mw)
b = h*f*fb; bb = np.r_[b, b]; gam = (1.0, 10.0)
def inelastic(g):
    M = np.block([[np.diag(gam[0]*b + g*K.sum(1)), -g*KX], [-g*KX.T, np.diag(gam[1]*b + g*K.sum(0))]])
    s = np.sqrt(bb); full = 3/(s @ np.linalg.solve(M/np.outer(s, s), s))
    P = np.kron(np.eye(2), np.ones((ne, 1))); b2 = P.T @ bb
    return full, 3/(b2 @ np.linalg.solve(P.T @ M @ P, b2))
k0, k1 = [quad(lambda o: (1 - (o-0.5)/2)**l*o/(4*np.sinh(o/2)**2)/4, 0.5, 4.5)[0] for l in (0, 1)]
g = 10.0; full, trial = inelastic(g)
fc = fert_campbell(3*(gam[0]+g*(k0-k1)), 3*(gam[1]+g*(k0-k1)), 3*g*k1)
assert close(trial, fc, 1e-4)          # Simpson rule in omega
assert full < trial*(1 - 1e-6)
gap = [tr - fu for fu, tr in (inelastic(1e-2), inelastic(1e-3))]
assert min(gap) > 0 and 90 < gap[0]/gap[1] < 110
print(f"inelastic (reduced units): gamma={gam}, g={g:.0f}, omega 0.5..4.5 kT")
print(f"kappa0/g={k0:.4f} kappa1/g={k1:.4f} x={3*g*k1:.4f}")
print(f"rho full={full:.4f} two-current={fc:.4f} overestimate={100*(fc/full-1):.2f} %")
print(f"gap(g=0.01)/gap(g=0.001)={gap[0]/gap[1]:.1f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
unequal bands: k = 12, 8 1/nm; m = 1, 2 m_e; w = amp*exp(kappa cos)
amp uu,dd,ud = 0.3,1.5,0.05 e-33 J m^3/s; kappa = 2,-1,4
unequal: r_up=-0.3735 r_dn=135.4413 x=4.6521 uOhm cm
unequal: rho grid=3.759628 formula=3.759628 uOhm cm
unequal, flips only: r_up=-1.8978 r_dn=9.2917 uOhm cm
example: kF=10 1/nm, m=m_e, n/spin=1.6887e+28 1/m^3, vF=1.1577e+06 m/s
N/spin=4.1496e+46 1/(J m^3); kappa A up,dn=(3.0, 0.5), B up,dn=(-1.0, 2.0)
rho_A=1.0000 rho_B=1.0000 uOhm cm; alpha_A=10.0000 alpha_B=0.2000
A: r_up=1.100 r_dn=11.000 S=12.100 D=9.900 uOhm cm
B: r_up=6.000 r_dn=1.200 S=7.200 D=-4.800 uOhm cm
AB: r_up=7.100 r_dn=12.200 S=19.300 D=5.100 S/4=4.8250 uOhm cm
AB up: tau=29.60 fs, l=34.26 nm, kF*l=343
AB dn: tau=17.23 fs, l=19.94 nm, kF*l=199
up-spin current fraction, A: 0.9091
up-spin current fraction, B: 0.1667
up-spin current fraction, AB: 0.6321
x=0: rho_AB=4.4881 uOhm cm = 4.4881e-08 Ohm m
x=0: Delta grid=2.4881 formula=2.4881 uOhm cm = 2.4881e-08 Ohm m
x=0: Delta/(rho_A+rho_B)=1.2440
t* grid=0.7714 formula=0.7714; max Delta/(rho_A+rho_B)=1.2648
theta_A=72.45 deg, theta_B=24.09 deg
dilute B: d rho/d rho_B=4.9686; A alone: d rho/dx at 0=0.6694
alpha_B=5: Delta=0.0259 uOhm cm, max relative=0.0132
x=1: rho_A=1.5031 rho_B=1.2857 rho_AB=4.5459 Delta=1.7571 uOhm cm, rel=0.6301
x=5: rho_A=2.2617 rho_B=1.5882 rho_AB=4.6595 Delta=0.8096 uOhm cm, rel=0.2103
x=25: rho_A=2.8064 rho_B=1.7463 rho_AB=4.7705 Delta=0.2178 uOhm cm, rel=0.0478
x=100: rho_A=2.9655 rho_B=1.7859 rho_AB=4.8095 Delta=0.0581 uOhm cm, rel=0.0122
large x: x*Delta -> -D_A D_B/8 = 5.9400 (uOhm cm)^2
alpha_A=alpha_B=10, x=5: Delta=-0.6908 uOhm cm
host flips kappa=4, x=5: w1/w0=0.7507, S_h=3.3214, X=23.3214 uOhm cm
host flips: rho_host=0.8304 Delta=0.7279 uOhm cm
inelastic (reduced units): gamma=(1.0, 10.0), g=10, omega 0.5..4.5 kT
kappa0/g=0.4104 kappa1/g=0.2077 x=6.2304
rho full=8.1005 two-current=8.6912 overestimate=7.29 %
gap(g=0.01)/gap(g=0.001)=99.2
ALL CHECKS PASSED
```
